# Exponential time differencing for reaction fronts with Fourier modes: test program

```python
"""
Result under test: the two-stage exponential time differencing scheme
    a     = exp(hL) u + h phi1(hL) N(u)
    u_new = a + h phi2(hL) [N(a) - N(u)]
is second order in the step h for smooth solutions of u_t = L u + N(u),
L diagonal in Fourier modes,
if phi1(z) = (e^z-1)/z and phi2(z) = (e^z-1-z)/z^2 are evaluated stably near z = 0.
Fields (in units of the initial layer concentration c0): dissolved oxygen,
free aluminium, Al-O pair, and Al-O2 complex (used only to size its neglect).
Lengths are in nm, times in s, energies in eV.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

kB = k_joule / e_charge

# ---------- model inputs ----------
temperature = 1273.0                       # K
D_cm2 = np.array([1e-8, 2e-11, 2e-14, 2e-14])   # cm^2/s
D = D_cm2 * 1e14                           # nm^2/s
lattice = 0.352                            # nm, nickel at room temperature
site_density = 4 / lattice**3              # nm^-3
atomic_fraction = 5e-4
c0 = atomic_fraction * site_density
capture_radius = 0.25                      # nm
binding = 1.0                              # eV
period, width, n_grid = 100.0, 3.0, 128
t_end = 2e-4

kappa = 4 * np.pi * capture_radius * (D[0] + D[1])
K = kappa * c0
kd_over_kappa = site_density * math.exp(-binding / (kB * temperature)) / 6
kd = kappa * kd_over_kappa


# ---------- phi functions ----------
def phi_stable(z):
    z = np.asarray(z, dtype=float)
    small = np.abs(z) < 1
    zs = np.where(small, z, 0.0)
    zl = np.where(small, -1.0, z)
    series = np.zeros_like(z)
    for m in range(17, -1, -1):
        series = series * zs + 1 / math.factorial(m + 2)
    p1 = np.where(small, 1 + zs * series, np.expm1(zl) / zl)
    p2 = np.where(small, series, (np.expm1(zl) - zl) / zl**2)
    return p1, p2


def phi_naive(z):
    zero = z == 0
    zz = np.where(zero, -1.0, z)
    p1 = np.where(zero, 1.0, (np.exp(zz) - 1) / zz)
    p2 = np.where(zero, 0.5, (np.exp(zz) - 1 - zz) / zz**2)
    return p1, p2


# ---------- reaction and time stepping ----------
def reaction(u, second=0.0):
    ox, al, pair, double = u
    r1 = K * ox * al - kd * pair
    r2 = second * (K * ox * pair - kd * double)
    return np.array([-r1 - r2, -r1, r1 - r2, r2])


def initial(n):
    x = period * np.arange(n) / n
    s = 0.5 * (1 + np.tanh(period / (2 * np.pi * width)
                           * np.cos(2 * np.pi * x / period)))
    return np.array([s, 1 - s, 0 * s, 0 * s])


def etd_run(u, steps, duration, phi=phi_stable, second=0.0):
    n = u.shape[1]
    h = duration / steps
    wave = 2 * np.pi / period * np.arange(n // 2 + 1)
    z = -h * D[:, None] * wave**2
    decay = np.exp(z)
    p1, p2 = phi(z)
    w1, w2 = h * p1, h * p2
    v = np.fft.rfft(u)
    for _ in range(steps):
        n_old = np.fft.rfft(reaction(u, second))
        stage = decay * v + w1 * n_old
        n_stage = np.fft.rfft(reaction(np.fft.irfft(stage, n), second))
        v = stage + w2 * (n_stage - n_old)
        u = np.fft.irfft(v, n)
    return u


# ---------- test: phi functions ----------
mp.mp.dps = 50
z_scan = -np.logspace(-12, 3, 61)
s1, s2 = phi_stable(z_scan)
phi_error = 0.0
for z, q1, q2 in zip(z_scan, s1, s2):
    zm = mp.mpf(float(z))
    e1 = (mp.exp(zm) - 1) / zm
    e2 = (mp.exp(zm) - 1 - zm) / zm**2
    phi_error = max(phi_error, abs(float(q1 / e1 - 1)), abs(float(q2 / e2 - 1)))
assert phi_error < 5e-15
for z in (-1e-9, -0.3, -5.0, -40.0):
    q1, q2 = phi_stable(z)
    i1 = mp.quad(lambda s: mp.exp((1 - s) * z), [0, 0.5, 1])
    i2 = mp.quad(lambda s: s * mp.exp((1 - s) * z), [0, 0.5, 1])
    assert abs(float(i1) - q1) < 1e-14 and abs(float(i2) - q2) < 1e-14

# ---------- test: defect bounds do not depend on stiffness ----------
# u' = -lam u + sin t, u(0) = 0, solved with the exact forcing at the nodes
h_lin = 0.02
worst_ratio = 0.0
for lam in (0.0, 1e-6, 1.0, 1e2, 1e4, 1e6):
    def exact(t):
        return (lam * math.sin(t) - math.cos(t) + math.exp(-lam * t)) / (1 + lam**2)
    p1, p2 = phi_stable(-lam * h_lin)
    assert abs(h_lin * p1 * math.sin(0) - exact(h_lin)) <= h_lin**2 / 2 + 1e-15
    y = 0.0
    for i in range(50):
        g0, g1 = math.sin(i * h_lin), math.sin((i + 1) * h_lin)
        y = math.exp(-lam * h_lin) * y + h_lin * (p1 * g0 + p2 * (g1 - g0))
    ratio = abs(y - exact(1.0)) / (h_lin**2 / 12)
    worst_ratio = max(worst_ratio, ratio)
    assert ratio <= 1 + 1e-9
assert worst_ratio > 0.3

# ---------- independent reference: dense trigonometric matrix ----------
j = np.arange(1, n_grid)
row = np.empty(n_grid)
row[0] = -n_grid**2 / 12 - 1 / 6
row[1:] = -(-1.0)**j / (2 * np.sin(np.pi * j / n_grid)**2)
index = (np.arange(n_grid)[:, None] - np.arange(n_grid)) % n_grid
second_derivative = row[index] * (2 * np.pi / period)**2


def dense_rhs(t, flat):
    u = flat.reshape(4, n_grid)
    return (D[:, None] * (u @ second_derivative) + reaction(u)).ravel()


u0 = initial(n_grid)
solution = solve_ivp(dense_rhs, (0, t_end), u0.ravel(), method="DOP853",
                     rtol=1e-11, atol=1e-13)
assert solution.success
reference = solution.y[:, -1].reshape(4, n_grid)

# ---------- test: global and local order ----------
step_counts = [50, 100, 200, 400, 800, 1600, 3200]
runs = {m: etd_run(u0, m, t_end) for m in step_counts}
errors = np.array([np.max(np.abs(runs[m] - reference)) for m in step_counts])
orders = np.log2(errors[:-1] / errors[1:])
# tolerance: the next term of the error expansion is still visible
assert np.all(np.abs(orders[-2:] - 2) < 0.1)

local = [np.max(np.abs(etd_run(u0, 1, h) - etd_run(u0, 64, h)))
         for h in (1e-7, 5e-8)]
local_order = math.log2(local[0] / local[1])
assert abs(local_order - 3) < 0.15

# ---------- test: naive weights spoil the solution ----------
naive_errors = {m: np.max(np.abs(etd_run(u0, m, t_end, phi_naive) - reference))
                for m in (800, 3200)}
assert naive_errors[3200] > 20 * errors[-1]
z_pair = -D[2] * (2 * np.pi / period)**2 * t_end / 3200
naive_phi2 = float(phi_naive(np.array(z_pair))[1])
stable_phi2 = float(phi_stable(z_pair)[1])

# ---------- test: grid and conservation ----------
final = runs[3200]
fine = etd_run(initial(2 * n_grid), 800, t_end)
grid_error = np.max(np.abs(fine[:, ::2] - runs[800]))
assert grid_error < 1e-5
balance = max(abs(np.mean(final[0] + final[2] - u0[0])),
              abs(np.mean(final[1] + final[2] - u0[1])))
assert balance < 1e-11

# ---------- test: diffusive limit of explicit Heun stepping ----------
k_max = np.pi * n_grid / period
h_explicit = 2 / (D[0] * k_max**2)


def heun_error(steps):
    h, y = t_end / steps, u0.ravel()
    for _ in range(steps):
        f0 = dense_rhs(0, y)
        y = y + h / 2 * (f0 + dense_rhs(0, y + h * f0))
        if not np.max(np.abs(y)) < 1e3:
            return np.inf
    return np.max(np.abs(y - reference.ravel()))


heun_stable_steps = int(1.05 * t_end / h_explicit)
heun_good = heun_error(heun_stable_steps)
assert heun_good < 1e-2
assert heun_error(int(0.8 * t_end / h_explicit)) == np.inf

# ---------- test: reactive limit of the exponential scheme ----------
uniform = np.zeros((4, n_grid))
uniform[0], uniform[1] = 1.0, 1e-6
below = np.max(np.abs(etd_run(uniform, 30, 30 * 1.8 / K)[1]))
above = np.max(np.abs(etd_run(uniform, 30, 30 * 2.2 / K)[1]))
assert below < 1e-7 and above > 1e-5

# ---------- test: diffusion-limited capture, radius 1 and diffusivity 1 ----------
edges = np.linspace(1, 41, 801)
dr = edges[1] - edges[0]
volume = np.diff(edges**3) / 3
conduct = edges**2 / dr
conduct[[0, -1]] *= 2


def radial_rhs(t, c):
    flux = conduct * np.diff(np.concatenate(([0.0], c, [1.0])))
    return np.diff(flux) / volume


t_radial = 20.0
radial = solve_ivp(radial_rhs, (0, t_radial), np.ones(800), method="LSODA",
                   lband=1, uband=1, rtol=1e-7, atol=1e-9)
capture_numeric = conduct[0] * radial.y[0, -1]
capture_formula = 1 + 1 / math.sqrt(np.pi * t_radial)
# tolerance: finite radial cells
assert abs(capture_numeric / capture_formula - 1) < 3e-3

# ---------- test: dissociation from a lattice sum ----------
half = np.indices((20, 20, 20)) - 10        # positions in half lattice constants
octahedral = half.sum(axis=0) % 2 == 1
near = octahedral & ((half**2).sum(axis=0) == 1)
bound_weight = near.sum() * math.exp(binding / (kB * temperature))
free_weight = octahedral.sum() - near.sum()
kd_lattice = site_density / octahedral.sum() * free_weight / bound_weight
assert abs(kd_lattice / kd_over_kappa - 1) < 0.01   # finite block


# ---------- worked example ----------
def front(u):
    coeff = np.fft.rfft(u[0] - u[1]) / n_grid
    coeff[1:-1] *= 2
    wave = 2 * np.pi / period * np.arange(n_grid // 2 + 1)
    return brentq(lambda x: np.sum((coeff * np.exp(1j * wave * x)).real), 10, 49)


quarter = etd_run(u0, 800, t_end / 4)
extended = etd_run(u0, 3200, t_end, second=1.0)
to_area = c0 * period / 2
captured = np.mean(final[2]) * to_area
captured_extended = np.mean(extended[2] + 2 * extended[3]) * to_area
al_encounters = 4 * np.pi * capture_radius * (D[1] + D[2]) * c0 * t_end
transient = capture_radius / math.sqrt(np.pi * D[0] / K)
heating = np.max(final[2]) * atomic_fraction * binding / (3 * kB)

print(f"temperature {temperature:.0f} K; kT = {kB*temperature:.4f} eV")
print(f"rough D of O, Al in Ni: {D_cm2[0]:.1e}, {D_cm2[1]:.1e} cm2/s")
print(f"model D of pair: {D_cm2[2]:.1e} cm2/s")
print(f"room-temperature Ni lattice constant {lattice} nm; sites {site_density:.2f} nm^-3")
print(f"layer atomic fraction {atomic_fraction:.1e}; c0 = {c0:.5f} nm^-3")
print(f"capture radius {capture_radius} nm; binding {binding:.1f} eV")
print(f"period {period:.0f} nm; initial width {width:.0f} nm; grid {n_grid}")
print(f"run time {t_end*1e3:.2f} ms")
print(f"capture coefficient kappa = {kappa:.4e} nm3/s")
print(f"capture rate K = {K:.4e} 1/s; dissociation kd = {kd:.4e} 1/s")
print(f"reaction length sqrt(D_O/K) = {math.sqrt(D[0]/K):.3f} nm")
print(f"largest sampled relative error of stable phi1, phi2: {phi_error:.1e}")
print(f"slowest pair mode, 3200 steps: z = {z_pair:.3e}")
print(f"  phi2 stable {stable_phi2:.6f}, naive {naive_phi2:.4g}")
print(f"linear test: largest error / bound = {worst_ratio:.3f}")
print("steps, h (s), K*h, max error (units of c0), order from previous")
for i, m in enumerate(step_counts):
    tail = f"{orders[i-1]:.3f}" if i else "-"
    print(f"  {m:5d} {t_end/m:.3e} {K*t_end/m:.4f} {errors[i]:.3e} {tail}")
print(f"local order (one step) = {local_order:.3f}")
for m, err in naive_errors.items():
    print(f"naive weights, {m} steps: max error {err:.3e} c0")
print(f"grid change 128 to 256: {grid_error:.1e} c0")
print(f"atom balance error: {balance:.1e} c0")
print(f"explicit diffusive step limit = {h_explicit:.3e} s")
print(f"Heun at {heun_stable_steps} steps: max error {heun_good:.3e} c0")
print(f"reactive step limit, uniform layer without dissociation: 2/K = {2/K:.3e} s")
print(f"uniform test, start 1e-6 c0: K*h=1.8 gives {below:.2e} c0")
print(f"  K*h=2.2 gives {above:.2e} c0")
print(f"radial capture factor: numeric {capture_numeric:.4f}, "
      f"formula {capture_formula:.4f}")
print(f"kd/kappa: lattice {kd_lattice:.4e}, formula {kd_over_kappa:.4e} nm^-3")
print(f"front (O = Al) at start {front(u0):.3f} nm")
print(f"  at {t_end/4*1e3:.2f} ms {front(quarter):.3f} nm; "
      f"at {t_end*1e3:.2f} ms {front(final):.3f} nm")
print(f"largest pair concentration = {np.max(final[2]):.4f} c0")
print(f"captured O per interface = {captured:.4f} nm^-2 "
      f"= {captured*1e14:.3e} cm^-2")
print(f"with second O bound: {captured_extended:.4f} nm^-2 "
      f"({100*(captured_extended/captured-1):+.1f} %)")
print(f"  front then at {front(extended):.3f} nm")
print(f"further Al met per pair, steady-capture estimate at the initial Al level = {al_encounters:.4f}")
print(f"transient capture excess at t = 1/K: {100*transient:.1f} %")
print(f"adiabatic heating, upper estimate of the largest local value = {heating:.2f} K")
print("verified")
```

Printed output:

```
temperature 1273 K; kT = 0.1097 eV
rough D of O, Al in Ni: 1.0e-08, 2.0e-11 cm2/s
model D of pair: 2.0e-14 cm2/s
room-temperature Ni lattice constant 0.352 nm; sites 91.71 nm^-3
layer atomic fraction 5.0e-04; c0 = 0.04586 nm^-3
capture radius 0.25 nm; binding 1.0 eV
period 100 nm; initial width 3 nm; grid 128
run time 0.20 ms
capture coefficient kappa = 3.1479e+06 nm3/s
capture rate K = 1.4435e+05 1/s; dissociation kd = 5.2884e+03 1/s
reaction length sqrt(D_O/K) = 2.632 nm
largest sampled relative error of stable phi1, phi2: 1.4e-16
slowest pair mode, 3200 steps: z = -4.935e-10
  phi2 stable 0.500000, naive -150.3
linear test: largest error / bound = 0.460
steps, h (s), K*h, max error (units of c0), order from previous
     50 4.000e-06 0.5774 4.358e-04 -
    100 2.000e-06 0.2887 1.019e-04 2.097
    200 1.000e-06 0.1444 2.467e-05 2.046
    400 5.000e-07 0.0722 6.105e-06 2.015
    800 2.500e-07 0.0361 1.519e-06 2.007
   1600 1.250e-07 0.0180 3.788e-07 2.003
   3200 6.250e-08 0.0090 9.459e-08 2.002
local order (one step) = 2.966
naive weights, 800 steps: max error 3.191e-03 c0
naive weights, 3200 steps: max error 8.951e-03 c0
grid change 128 to 256: 1.9e-10 c0
atom balance error: 1.3e-15 c0
explicit diffusive step limit = 1.237e-07 s
Heun at 1697 steps: max error 6.247e-08 c0
reactive step limit, uniform layer without dissociation: 2/K = 1.386e-05 s
uniform test, start 1e-6 c0: K*h=1.8 gives 5.29e-08 c0
  K*h=2.2 gives 3.98e-03 c0
radial capture factor: numeric 1.1256, formula 1.1262
kd/kappa: lattice 1.6775e-03, formula 1.6800e-03 nm^-3
front (O = Al) at start 25.000 nm
  at 0.05 ms 26.740 nm; at 0.20 ms 29.481 nm
largest pair concentration = 0.7720 c0
captured O per interface = 0.4238 nm^-2 = 4.238e+13 cm^-2
with second O bound: 0.5281 nm^-2 (+24.6 %)
  front then at 28.100 nm
further Al met per pair, steady-capture estimate at the initial Al level = 0.0577
transient capture excess at t = 1/K: 5.4 %
adiabatic heating, upper estimate of the largest local value = 1.49 K
verified
```
